**Complete search for Al(111) supercells on Si(111)**

The program finds commensurate supercells with \(n\) film cells and \(m\) substrate cells; the strain is the largest deviation from 1 of the principal stretches of the map \(F\) from film to substrate. It asserts that the supercell list agrees with an enumeration of subgroups for three indices. It also asserts that the ring search gives the same number of matches, for each index pair up to 16 Al cells, as a double enumeration scored by singular values. The elastic formulas are compared with a minimization of the full tensor energy. The output shows 4 by 4 Al on 3 by 3 Si with 0.574 percent strain, and a smaller cell of 7 Al on 4 Si cells with 1.370 percent. The larger cell is asserted to be the smallest match at three tolerances between these strains. At 700 K and a tolerance of 0.6 percent, the 7 on 4 cell is the smallest match.

## Verification by program

```python
"""Complete search for commensurate film/substrate surface supercells.

Result under test: for Al(111) on Si(111), the 4x4 Al cell on the 3x3 Si cell
has a strain of about 0.6 percent. It is the smallest match for tolerances from
that value up to the strain of the smaller sqrt7 x sqrt7 Al on 2x2 Si cell.

Symbols: film, substrate = 2x2 matrices whose columns are primitive vectors;
n, m = number of primitive film and substrate cells in the supercell;
F = linear map from film supercell to substrate supercell;
strain = largest |principal stretch - 1|, all of it carried by the film.
Lengths are in angstrom, energies in eV.
"""
import itertools
import math
import numpy as np
from scipy import constants as const


def hexagonal(cubic_constant):
    edge = cubic_constant / math.sqrt(2)
    return edge * np.array([[1.0, 0.5], [0.0, math.sqrt(3) / 2]])


def supercells(index):
    """One integer basis (columns) for every sublattice of the given index."""
    return [np.array([[p, q], [0, index // p]])
            for p in range(1, index + 1) if index % p == 0 for q in range(p)]


def reduced(lattice, cell):
    """Gauss reduction; keeps the sublattice and its handedness."""
    u, v = cell[:, 0].copy(), cell[:, 1].copy()
    while True:
        x, y = lattice @ u, lattice @ v
        v = v - int(round((x @ y) / (x @ x))) * u
        y = lattice @ v
        if y @ y >= (x @ x) * (1 - 1e-10):
            return np.column_stack([u, v])
        u, v = v, -u


def strain_and_twist(F):
    total = np.hypot(F[..., 0, 0] + F[..., 1, 1], F[..., 1, 0] - F[..., 0, 1])
    split = np.hypot(F[..., 0, 0] - F[..., 1, 1], F[..., 1, 0] + F[..., 0, 1])
    high, low = (total + split) / 2, (total - split) / 2
    twist = np.degrees(np.arctan2(F[..., 1, 0] - F[..., 0, 1],
                                  F[..., 0, 0] + F[..., 1, 1]))
    return np.maximum(abs(high - 1), abs(low - 1)), twist


def ring_search(film, substrate, n_max, tol):
    """All matches with film index up to n_max, for hexagonal lattices."""
    longest = (1 + tol) * n_max * np.linalg.norm(film[:, 0])
    height = np.linalg.norm(substrate[:, 0]) * math.sqrt(3) / 2
    reach = math.ceil(longest / height) + 1
    axis = np.arange(-reach, reach + 1)
    integers = np.array(np.meshgrid(axis, axis)).reshape(2, -1).T
    vectors = integers @ substrate.T
    lengths = np.linalg.norm(vectors, axis=1)
    matches = []
    for n in range(1, n_max + 1):
        for cell in supercells(n):
            N = reduced(film, cell)
            basis = film @ N
            inverse = np.linalg.inv(basis)
            size = np.linalg.norm(basis, axis=0)
            first = np.flatnonzero(abs(lengths / size[0] - 1) <= tol)
            second = np.flatnonzero(abs(lengths / size[1] - 1) <= tol)
            if len(first) == 0 or len(second) == 0:
                continue
            F = (vectors[first][:, None, :, None] * inverse[0]
                 + vectors[second][None, :, :, None] * inverse[1])
            strain, twist = strain_and_twist(F)
            for i, j in np.argwhere(strain <= tol):
                M = np.column_stack([integers[first[i]], integers[second[j]]])
                m = int(M[0, 0] * M[1, 1] - M[0, 1] * M[1, 0])
                angle = twist[i, j] % 60
                matches.append((m, n, float(strain[i, j]),
                                float(min(angle, 60 - angle)), N, M))
    return matches


def best_cells(matches, m_limit):
    """Cells, by growing area, that each lower the best strain so far."""
    front, best = [], math.inf
    for match in sorted(matches, key=lambda item: (item[0], item[2])):
        if match[0] <= m_limit and match[2] < best - 1e-9:
            front.append(match)
            best = match[2]
    return front


# Inputs: silicon from scipy.constants, the rest rough typical values.
a_si = const.value("lattice parameter of silicon") * 1e10
a_al = 4.05
film, substrate = hexagonal(a_al), hexagonal(a_si)
area_al, area_si = np.linalg.det(film), np.linalg.det(substrate)
tol, n_max = 0.02, 40


# Test: the supercell list holds every subgroup of the index, each once.
def residues(g, h, n):
    return frozenset(((i * g[0] + j * h[0]) % n, (i * g[1] + j * h[1]) % n)
                     for i in range(n) for j in range(n))


for n in (2, 4, 6):
    points = list(itertools.product(range(n), repeat=2))
    all_groups = {residues(g, h, n) for g in points for h in points}
    wanted = {group for group in all_groups if len(group) == n}
    listed = [residues(c[:, 0].tolist(), c[:, 1].tolist(), n)
              for c in supercells(n)]
    assert len(listed) == len(set(listed)) and set(listed) == wanted

# Main search.
matches = ring_search(film, substrate, n_max, tol)
m_limit = math.ceil((1 - tol)**2 * (n_max + 1) * area_al / area_si) - 1
front = best_cells(matches, m_limit)

# Test: independent double enumeration, scored by singular values.
unimodular = np.array([[[a, b], [c, d]] for a, b, c, d in
                       itertools.product(range(-2, 3), repeat=4)
                       if a * d - b * c == 1])
film_inverse = {n: np.array([np.linalg.inv(film @ reduced(film, c))
                             for c in supercells(n)]) for n in range(1, 17)}
sub_bases = {m: np.array([substrate @ reduced(substrate, c)
                          for c in supercells(m)]) for m in range(1, 11)}
pair_best, pair_hits = {}, {}
for n, inverses in film_inverse.items():
    for m, bases in sub_bases.items():
        joined = bases[:, None] @ unimodular[None]
        F = joined[:, :, None] @ inverses[None, None]
        stretches = np.linalg.svd(F, compute_uv=False)
        score = abs(stretches - 1).max(axis=-1)
        pair_best[n, m] = float(score.min())
        count = int((score <= tol).sum())
        if count:
            pair_hits[n, m] = count
ring_hits = {}
for m, n, *_ in matches:
    if n <= 16:
        ring_hits[n, m] = ring_hits.get((n, m), 0) + 1
assert ring_hits == pair_hits
for (n, m), value in pair_best.items():
    bound = abs(math.sqrt(m * area_si / (n * area_al)) - 1)
    assert value >= bound - 1e-10

# Test: identity, strain and place of the two leading cells.
strain_43 = 3 * a_si / (4 * a_al) - 1
strain_72 = 2 * a_si / (math.sqrt(7) * a_al) - 1
assert front[0][:2] == (4, 7) and front[1][:2] == (9, 16)
assert abs(front[0][2] - strain_72) < 1e-10
assert abs(front[1][2] - strain_43) < 1e-10
assert 0.0055 < strain_43 < 0.0065
assert abs(front[0][3] - math.degrees(math.acos(5 / (2 * math.sqrt(7))))) < 1e-6
assert front[1][3] < 1e-6
for limit in (strain_43 + 1e-8, 0.01, strain_72 - 1e-8):
    allowed = [item for item in matches if item[2] <= limit]
    smallest = min(item[0] for item in allowed)
    winners = [item for item in allowed if item[0] == smallest]
    assert smallest == 9
    assert all(item[1] == 16 and np.all(item[4] % 4 == 0)
               and np.all(item[5] % 3 == 0) for item in winners)

# Elastic cost: closed formulas against minimization of the tensor energy.
c11, c12, c44 = 0.67, 0.38, 0.175  # eV per cubic angstrom, rough Al values
bulk3 = c11 + 2 * c12
modulus = 6 * c44 * bulk3 / (bulk3 + 4 * c44)
normal_ratio = -2 * (bulk3 - 2 * c44) / (bulk3 + 4 * c44)
eye = np.eye(3)
stiffness = (c12 * np.einsum("ij,kl->ijkl", eye, eye)
             + c44 * (np.einsum("ik,jl->ijkl", eye, eye)
                      + np.einsum("il,jk->ijkl", eye, eye)))
for i in range(3):
    stiffness[i, i, i, i] += c11 - c12 - 2 * c44
normal = np.ones(3) / math.sqrt(3)
in_plane = eye - np.outer(normal, normal)
modes = [(np.outer(normal, e) + np.outer(e, normal)) / 2 for e in eye]


def contract(x, y):
    return float(np.einsum("ij,ijkl,kl", x, stiffness, y))


hessian = np.array([[contract(x, y) for y in modes] for x in modes])
gradient = np.array([contract(x, in_plane) for x in modes])
response = np.linalg.solve(hessian, -gradient)
relaxed = in_plane + sum(r * mode for r, mode in zip(response, modes))
assert abs(contract(relaxed, relaxed) / 2 - modulus) < 1e-10
assert abs(normal @ relaxed @ normal - normal_ratio) < 1e-10
atom_volume = a_al**3 / 4
energy_43 = modulus * strain_43**2 * atom_volume
energy_72 = modulus * strain_72**2 * atom_volume

# Neglected thermal expansion, with rough constant coefficients.
t_room, t_anneal = 295.0, 700.0
alpha_al, alpha_si = 23e-6, 2.6e-6
hot_al = a_al * (1 + alpha_al * (t_anneal - t_room))
hot_si = a_si * (1 + alpha_si * (t_anneal - t_room))
hot_43 = 3 * hot_si / (4 * hot_al) - 1
hot_72 = 2 * hot_si / (math.sqrt(7) * hot_al) - 1
t_zero = t_room + (3 * a_si - 4 * a_al) / (
    4 * a_al * alpha_al - 3 * a_si * alpha_si)
zero_al = a_al * (1 + alpha_al * (t_zero - t_room))
zero_si = a_si * (1 + alpha_si * (t_zero - t_room))
zero_matches = ring_search(hexagonal(zero_al), hexagonal(zero_si), 16, 0.006)
assert min(item[2] for item in zero_matches if item[:2] == (9, 16)) < 1e-10
hot_matches = ring_search(hexagonal(hot_al), hexagonal(hot_si), 16, 0.006)
hot_best = min(hot_matches, key=lambda item: (item[0], item[2]))
assert hot_43 < 0 < strain_43 and hot_best[:2] == (4, 7)

# Neglected lattice-constant error and electronic effect of the strain.
ratio_error = 0.005
shifted_43 = (1 + strain_43) * (1 + ratio_error) - 1
bohr = const.value("Bohr radius") * 1e10
hartree = const.value("Hartree energy in eV")


def fermi_energy(volume):
    density = 3 * bohr**3 / volume
    return hartree * (3 * math.pi**2 * density)**(2 / 3) / 2


strained_volume = atom_volume * (1 + strain_43)**2 * (
    1 + normal_ratio * strain_43)
fermi_shift = fermi_energy(strained_volume) - fermi_energy(atom_volume)
assert fermi_shift < 0

print(f"Si cubic lattice constant: {a_si:.4f} angstrom")
print(f"Al cubic lattice constant (rough): {a_al:.2f} angstrom")
print(f"Si(111) surface constant: {a_si / math.sqrt(2):.4f} angstrom")
print(f"Al(111) surface constant: {a_al / math.sqrt(2):.4f} angstrom")
print(f"Si / Al primitive area ratio: {area_si / area_al:.4f}")
print(f"search tolerance: {100 * tol:.1f} percent; Al index limit: {n_max}")
print(f"list complete up to Si index: {m_limit}")
print(f"oriented maps found in full search: {len(matches)}")
print(f"oriented maps checked two ways, Al index <= 16: {sum(pair_hits.values())}")
print("Cells that lower the best strain, by growing area:")
for m, n, strain, twist, N, M in front:
    print(f"  Si cells {m}, Al cells {n}, area {m * area_si:.2f} angstrom^2, "
          f"strain {100 * strain:.3f} percent, twist {twist:.2f} deg")
print("Best strain for competing index pairs:")
for n, m in ((7, 4), (9, 5), (11, 6), (13, 7), (14, 8), (16, 9)):
    root = math.sqrt(m * area_si / (n * area_al)) - 1
    print(f"  Al {n} on Si {m}: area bound {100 * abs(root):.3f} percent, "
          f"best {100 * pair_best[n, m]:.3f} percent")
print(f"4 Al surface constants: {4 * a_al / math.sqrt(2):.4f} angstrom")
print(f"3 Si surface constants: {3 * a_si / math.sqrt(2):.4f} angstrom")
print(f"3x3 Si cell edge: {0.3 * a_si / math.sqrt(2):.4f} nm")
print(f"4x4 on 3x3 strain of Al: {100 * strain_43:+.3f} percent")
print(f"same mismatch relative to Si: "
      f"{100 * (4 * a_al / (3 * a_si) - 1):+.3f} percent")
print(f"sqrt7 on 2x2 strain of Al: {100 * strain_72:+.3f} percent")
print(f"atoms per atomic plane in 4x4 on 3x3: Al {front[1][1]}, Si {front[1][0]}")
print(f"Al C11, C12, C44 (rough): {c11:.3f}, {c12:.3f}, {c44:.3f} eV/angstrom^3")
print(f"Al(111) biaxial modulus Y: {modulus:.4f} eV/angstrom^3")
print(f"normal strain / in-plane strain: {normal_ratio:.4f}")
print(f"elastic energy, 4x4 on 3x3: {energy_43:.6f} eV per Al atom")
print(f"elastic energy, sqrt7 on 2x2: {energy_72:.6f} eV per Al atom")
print(f"expansion coefficients (rough): Al {alpha_al:.1e}, Si {alpha_si:.1e} 1/K")
print(f"room and anneal temperatures: {t_room:.0f} K, {t_anneal:.0f} K")
print(f"4x4 on 3x3 strain at anneal: {100 * hot_43:+.3f} percent")
print(f"sqrt7 on 2x2 strain at anneal: {100 * hot_72:+.3f} percent")
print(f"temperature of zero 4x4 on 3x3 strain: {t_zero:.0f} K")
print(f"smallest cell at anneal, 0.6 percent tolerance: "
      f"Al {hot_best[1]} on Si {hot_best[0]}")
print(f"assumed error of Si/Al constant ratio: {100 * ratio_error:+.1f} percent")
print(f"4x4 on 3x3 strain with that error: {100 * shifted_43:+.3f} percent")
print(f"free-electron Al Fermi energy: {fermi_energy(atom_volume):.2f} eV")
print(f"its change in the strained 4x4 cell: {fermi_shift:+.4f} eV")
print("all tests passed")
```

Printed output:

```
Si cubic lattice constant: 5.4310 angstrom
Al cubic lattice constant (rough): 4.05 angstrom
Si(111) surface constant: 3.8403 angstrom
Al(111) surface constant: 2.8638 angstrom
Si / Al primitive area ratio: 1.7983
search tolerance: 2.0 percent; Al index limit: 40
list complete up to Si index: 21
oriented maps found in full search: 492
oriented maps checked two ways, Al index <= 16: 78
Cells that lower the best strain, by growing area:
  Si cells 4, Al cells 7, area 51.09 angstrom^2, strain 1.370 percent, twist 19.11 deg
  Si cells 9, Al cells 16, area 114.95 angstrom^2, strain 0.574 percent, twist 0.00 deg
Best strain for competing index pairs:
  Al 7 on Si 4: area bound 1.370 percent, best 1.370 percent
  Al 9 on Si 5: area bound 0.048 percent, best 18.627 percent
  Al 11 on Si 6: area bound 0.961 percent, best 7.750 percent
  Al 13 on Si 7: area bound 1.598 percent, best 1.598 percent
  Al 14 on Si 8: area bound 1.370 percent, best 1.370 percent
  Al 16 on Si 9: area bound 0.574 percent, best 0.574 percent
4 Al surface constants: 11.4551 angstrom
3 Si surface constants: 11.5209 angstrom
3x3 Si cell edge: 1.1521 nm
4x4 on 3x3 strain of Al: +0.574 percent
same mismatch relative to Si: -0.571 percent
sqrt7 on 2x2 strain of Al: +1.370 percent
atoms per atomic plane in 4x4 on 3x3: Al 16, Si 9
Al C11, C12, C44 (rough): 0.670, 0.380, 0.175 eV/angstrom^3
Al(111) biaxial modulus Y: 0.7049 eV/angstrom^3
normal strain / in-plane strain: -1.0141
elastic energy, 4x4 on 3x3: 0.000386 eV per Al atom
elastic energy, sqrt7 on 2x2: 0.002196 eV per Al atom
expansion coefficients (rough): Al 2.3e-05, Si 2.6e-06 1/K
room and anneal temperatures: 295 K, 700 K
4x4 on 3x3 strain at anneal: -0.249 percent
sqrt7 on 2x2 strain at anneal: +0.540 percent
temperature of zero 4x4 on 3x3 strain: 577 K
smallest cell at anneal, 0.6 percent tolerance: Al 7 on Si 4
assumed error of Si/Al constant ratio: +0.5 percent
4x4 on 3x3 strain with that error: +1.077 percent
free-electron Al Fermi energy: 11.65 eV
its change in the strained 4x4 cell: -0.0435 eV
all tests passed
```
